# Where does the spin splitting of the wurtzite conduction band vanish?

**Question**

I am working with electrons in bulk wurtzite GaN and want to understand the spin splitting of the conduction band near $\Gamma$. To third order in $\mathbf k$ it is written as

$$\Delta E = 2k_\perp\left|\,r+g\,(b k_z^2-k_\perp^2)\right| ,$$

with $z$ along the $c$ axis and $k_\perp^2=k_x^2+k_y^2$. Why do three coefficients suffice? Why is there no term with $\sigma_z$, and no dependence on the direction of $\mathbf k$ in the basal plane? And on which wave vectors do the two spin states stay degenerate?

---

**Answer**

The form follows from the point group $C_{6v}$ and time reversal. The plan is to write the most general two-band Hamiltonian, strike out what the symmetries forbid, diagonalise the rest, and look for its zeros.

## Premises

1. The conduction band edge lies at $\mathbf k=0$. Its two states transform like an orbital singlet times a spin ½, and an energy gap separates them from all other bands. "Spin" below means the index of this doublet, and the Pauli matrices $\sigma_x,\sigma_y,\sigma_z$ act on it.
2. The crystal has the point group $C_{6v}$ of the wurtzite structure, and there is no magnetic field or magnetic order, so time reversal is a symmetry.
3. Terms up to third order in $\mathbf k$ are kept.

Because of the gap, the other bands can be eliminated by a unitary transformation built as a power series in $\mathbf k$. It is constructed from the crystal Hamiltonian and the projector on the doublet. Both respect the symmetries, so the resulting $2\times2$ Hamiltonian does too. Being Hermitian, it reads

$$H(\mathbf k)=f_0(\mathbf k)+\mathbf f(\mathbf k)\cdot\boldsymbol\sigma ,$$

with four real functions $f_0,f_x,f_y,f_z$.

## What the symmetries demand

Let $D$ be the $3\times3$ matrix of a point-group operation. Spin is an axial vector, so it transforms with $\det(D)\,D$. Invariance of the crystal therefore means

$$f_0(D\mathbf k)=f_0(\mathbf k),\qquad \mathbf f(D\mathbf k)=\det(D)\,D\,\mathbf f(\mathbf k).$$

Some wurtzite operations include a translation by half a lattice period along $c$. At a given $\mathbf k$ this multiplies both states of the doublet by the same phase, which cancels in $H$. The conditions above are thus unchanged.

Time reversal changes the sign of $\mathbf k$ and of $\boldsymbol\sigma$, hence

$$f_0(-\mathbf k)=f_0(\mathbf k),\qquad \mathbf f(-\mathbf k)=-\mathbf f(\mathbf k).$$

So $\mathbf f$ contains odd orders, and up to third order these are the first and the third.

The group $C_{6v}$ is generated by two operations:

- the rotation by $\pi/3$ about $z$;
- the mirror $M:\ k_x\to-k_x$.

For the mirror, $\det M=-1$, so the condition reads

$$f_x(M\mathbf k)=f_x(\mathbf k),\quad f_y(M\mathbf k)=-f_y(\mathbf k),\quad f_z(M\mathbf k)=-f_z(\mathbf k).$$

## Step 1: the in-plane components

Define $k_\pm=k_x\pm i k_y$ and $F=f_x+i f_y$. Every polynomial $F$ is a sum of monomials $k_+^m k_-^n k_z^p$ with complex coefficients.

Under the rotation such a monomial acquires the factor $e^{i(m-n)\pi/3}$, while $F$ must acquire $e^{i\pi/3}$. Hence

$$m-n=1+6l,\qquad l\ \text{integer}.$$

With $m+n+p\le3$ we have $|m-n|\le3$, which leaves $m-n=1$. Time reversal requires $m+n+p$ to be odd. Three monomials survive:

$$k_+,\qquad k_+k_z^2,\qquad k_+^2k_-=k_+k_\perp^2 .$$

Therefore

$$F=k_+\left(A_0+A_1k_z^2+A_2k_\perp^2\right).$$

The mirror sends $k_+$ to $-k_-$ and must send $F$ to $F^*$. Comparing

$$-k_-\left(A_0+A_1k_z^2+A_2k_\perp^2\right)=k_-\left(A_0^*+A_1^*k_z^2+A_2^*k_\perp^2\right)$$

gives $A_i^*=-A_i$, so all three coefficients are imaginary. Name them $A_0=-ir$, $A_1=-igb$ and $A_2=ig$ with real $r,g,b$. This naming presupposes $g\neq0$, which I assume from here on. Then

$$F=-i k_+\,w,\qquad w(\mathbf k)=r+g\,(bk_z^2-k_\perp^2).$$

Since $-ik_+=k_y-ik_x$, the components are

$$f_x=k_y\,w,\qquad f_y=-k_x\,w .$$

## Step 2: the component along the c axis

The rotation leaves $f_z$ unchanged, so its monomials obey $m-n=6l$. Up to third order this means $m=n$. The odd candidates are $k_z$, $k_z^3$ and $k_zk_\perp^2$.

All three are even under $k_x\to-k_x$, whereas $f_z$ must be odd. Hence $f_z=0$ to this order, and there is no $\sigma_z$ term.

## Step 3: the spin-independent part

The same selection applied to $f_0$ requires $m=n$ and an even total order. This leaves

$$f_0=E_c+a_z k_z^2+a_\perp k_\perp^2 ,$$

with real constants. The complete Hamiltonian to third order is

$$\boxed{H=E_c+a_zk_z^2+a_\perp k_\perp^2+\left[r+g\,(bk_z^2-k_\perp^2)\right](k_y\sigma_x-k_x\sigma_y)}$$

## An independent count of the coefficients

Group characters confirm that no term has been lost. The number $N_n$ of independent axial vector fields of degree $n$ that respect $C_{6v}$ is the coefficient of $t^n$ in

$$N(t)=\frac1{12}\left[\sum_{j=0}^{5}\frac{1+2c_j}{(1-t)(1-2c_jt+t^2)}-\frac{6}{(1+t)(1-t)^2}\right],\qquad c_j=\cos\frac{j\pi}{3}.$$

Here $1/\det(1-tD)$ generates the characters of the polynomials, and $\det(D)\,\mathrm{tr}\,D$ is the character of an axial vector. The sum covers the six rotations, including the identity, and the last term covers the six mirrors.

Expansion gives $N_1=1$ and $N_3=2$. These are the coefficient $r$ and the two coefficients $gb$ and $g$. Time reversal removes nothing further at odd orders.

## Step 4: the splitting

The Pauli matrices obey $(\mathbf f\cdot\boldsymbol\sigma)^2=|\mathbf f|^2$, and $\mathbf f\cdot\boldsymbol\sigma$ has zero trace. Its eigenvalues are therefore $\pm|\mathbf f|$. With $|\mathbf f|^2=(k_x^2+k_y^2)\,w^2$,

$$E_\pm=f_0\pm k_\perp|w|,\qquad \boxed{\Delta E=2k_\perp\left|r+g\,(bk_z^2-k_\perp^2)\right|}$$

The azimuth of $\mathbf k$ has dropped out. This axial form was not put in by hand: to third order, the sixfold rotation enforces it.

## Step 5: where the splitting vanishes

A product vanishes when one of its factors does.

**On the c axis, $k_\perp=0$.** This degeneracy holds at every order. A wave vector on the axis is unchanged by the rotation, so $F=e^{i\pi/3}F$ and hence $F=0$. It is also unchanged by the mirror, so $f_z=-f_z$ and hence $f_z=0$.

**On the surface $w=0$,** which is

$$\boxed{k_\perp^2=b\,k_z^2+\frac rg}$$

wherever the right-hand side is not negative. The signs of $b$ and $r/g$ decide its shape:

| $r/g$ | $b$ | Degenerate points off the axis |
|---|---|---|
| positive | positive | one-sheeted hyperboloid around $c$ |
| positive | zero | cylinder around $c$ |
| positive | negative | ellipsoid of revolution, without its poles |
| zero | positive | double cone, without its apex |
| negative | positive | two-sheeted hyperboloid, without its vertices |
| zero or negative | zero or negative | none |

The points excluded in the table lie on the $c$ axis and are degenerate already.

## What happens near the surface

Fix $k_z$ and let $k_s>0$ be the value of $k_\perp$ on the surface. Differentiating $2k_\perp w$ gives $2w-4gk_\perp^2$, which equals $-4gk_s^2$ at the surface. To first order in the distance,

$$\Delta E= 4|g|\,k_s^2\,|k_\perp-k_s| .$$

The two bands cross linearly there. The upper state has the spin direction

$$\langle\boldsymbol\sigma\rangle=\frac{\mathbf f}{|\mathbf f|}=\frac{w}{|w|}\,\frac{(k_y,-k_x,0)}{k_\perp}.$$

Since $w$ changes sign across the surface, the spin of the upper band reverses there.

In the plane $k_z=0$ with $r/g>0$, the splitting has a maximum between the axis and the surface. Setting the derivative of $k_\perp(r-gk_\perp^2)$ to zero gives $k_\perp=k_0/\sqrt3$ with $k_0=\sqrt{r/g}$, and

$$\Delta E_{\max}=\frac{4|r|k_0}{3\sqrt3}.$$

## Why premise 3 matters for the surface

Unlike the axis, the surface is a property of the third-order Hamiltonian. At fifth order the rule $m-n=1+6l$ also admits $m-n=-5$, that is, the monomial $k_-^5$. The mirror again makes its coefficient imaginary. The other fifth-order terms have the form $-ik_+$ times a real polynomial and merely change $w$ into some real $W$. The component $f_z$ still vanishes, by the argument of step 2. With the azimuth $\varphi$ defined by $k_+=k_\perp e^{i\varphi}$,

$$|\mathbf f|=k_\perp\left|W+c_5k_\perp^4e^{-6i\varphi}\right|\ \ge\ |c_5|\,k_\perp^5\,|\sin6\varphi| .$$

For $c_5\ne0$, degeneracy off the axis thus requires $\sin6\varphi=0$, which selects the mirror planes. The surface is then reduced to curves in those planes.

## Numerical illustration: a heavily doped bulk crystal

Take a model n-type wurtzite semiconductor, meant as a stand-in for bulk GaN electrons. Its coefficients are assumed:

- $r=$ 5 meV Å
- $g=$ 0.3 eV Å$^3$
- $b=$ 4

The results belong to this model and are not measured properties of GaN. I also assume an isotropic $f_0$, an electron density of 10²⁰ cm$^{-3}$ and zero temperature. The radius of the sphere $f_0=E_F$ is taken from the density with the splitting left out of the count:

$$k_F=(3\pi^2n)^{1/3}.$$

This gives $k_F=$ 0.144 Å$^{-1}$. Both $r/g$ and $b$ are positive, so the degenerate surface is a one-sheeted hyperboloid. Its waist radius is $k_0=$ 0.129 Å$^{-1}$, which is smaller than $k_F$, so the hyperboloid cuts the sphere.

Inserting $k_\perp^2=k_F^2-k_z^2$ into the surface equation gives

$$k_z^2=\frac{k_F^2-r/g}{1+b}.$$

The intersection consists of two circles at $k_z=\pm$ 0.0281 Å$^{-1}$ with radius $k_\perp=$ 0.141 Å$^{-1}$. Seen from the $c$ axis, the upper circle lies at a polar angle of 78.7 degrees. The splitting on the sphere is:

| Direction of $\mathbf k$ | Splitting (meV) |
|---|---|
| along $c$ | 0 |
| polar angle $\pi/4$ | 2.90 |
| on the circles | 0 |
| in the basal plane | 0.341 |

Between the two circles $w$ is negative, and from each circle to its pole it is positive. The spin direction of the upper band at a given azimuth is therefore opposite in the two regions.

The circles first appear when $k_F$ reaches $k_0$, which happens at the density

$$n_0=\frac{(r/g)^{3/2}}{3\pi^2},$$

equal to 7.27 × 10¹⁹ cm$^{-3}$ in this model. Below $n_0$ the two spin sheets of the model's Fermi surface touch at the poles alone; above it they also meet along two full circles.